# Two real bands per complex FFT at the Gamma point: a program that tests the result

```python
"""
Result under test: two real bands share one complex FFT at the Gamma point.
With F(G) = c1(G) + i c2(G) on the full sphere and P the transform of
V * (psi1 + i psi2), for a real potential V,
    (V psi1)(G) = [P(G) + conj P(-G)] / 2
    (V psi2)(G) = [P(G) - conj P(-G)] / (2i).
c1, c2: plane-wave coefficients, psi(r) = sum_G c(G) exp(i G.r).
Only G = 0 and one member of each pair (G, -G) are stored ("half").
The reference is the explicit convolution sum_G' V(G-G') c(G').
Hartree atomic units; m is the largest sphere index along an axis.
"""
from itertools import product
import numpy as np

SIDE = 8.0
CUTOFF = 5.0
# each well: depth, Gaussian width, centre
WELLS = [(8.0, 0.5, (1.0, 2.0, 3.0)), (6.0, 0.5, (3.5, 4.0, 4.0))]
N_GRID = 18
N_BANDS = 5
unit_g = 2 * np.pi / SIDE
m = int(np.sqrt(2 * CUTOFF) / unit_g)


def cube(limit):
    return np.array(list(product(range(-limit, limit + 1), repeat=3)))


inside = [tuple(int(x) for x in n) for n in cube(m)
          if 0.5 * unit_g**2 * (n @ n) <= CUTOFF]
half = np.array([(0, 0, 0)] + [n for n in inside if n > (0, 0, 0)])
full = np.vstack([half, -half[1:]])
n_half, n_full = len(half), len(full)
assert n_full == len(inside)


def potential_coefficient(n, wells):
    """Analytic Fourier coefficients of periodic Gaussian wells, |n| <= 2m."""
    g = unit_g * n
    g2 = np.sum(g**2, axis=-1)
    total = np.zeros(g2.shape, complex)
    for depth, width, centre in wells:
        weight = -depth * (2 * np.pi * width**2)**1.5 / SIDE**3
        total += (weight * np.exp(-0.5 * width**2 * g2)
                  * np.exp(-1j * (g @ np.array(centre))))
    return np.where(np.sum(n**2, axis=-1) <= 4 * m * m, total, 0)


def potential_on_grid(size, wells):
    n = cube(2 * m)
    box = np.zeros((size,) * 3, complex)
    np.add.at(box, tuple((n % size).T), potential_coefficient(n, wells))
    values = np.fft.ifftn(box, norm="forward")
    assert np.max(abs(values.imag)) < 1e-12
    return values.real


fft_calls = 0


def to_real_space(box):
    global fft_calls
    fft_calls += 1
    return np.fft.ifftn(box, norm="forward")


def to_plane_waves(values):
    global fft_calls
    fft_calls += 1
    return np.fft.fftn(values, norm="forward")


def packed_product(c1, c2, v_grid):
    """Return F(G), F(-G), P(G), P(-G) on the stored half."""
    size = v_grid.shape[0]
    plus, minus = tuple((half % size).T), tuple(((-half) % size).T)
    box = np.zeros(v_grid.shape, complex)
    box[minus] = np.conj(c1) + 1j * np.conj(c2)
    box[plus] = c1 + 1j * c2          # written last, so it also sets G = 0
    result = to_plane_waves(v_grid * to_real_space(box))
    return box[plus], box[minus], result[plus], result[minus]


def apply_pair(c1, c2, v_grid):
    _, _, p_plus, p_minus = packed_product(c1, c2, v_grid)
    return ((p_plus + np.conj(p_minus)) / 2,
            (p_plus - np.conj(p_minus)) / 2j)


def apply_single(c, v_grid):
    return packed_product(c, np.zeros_like(c), v_grid)[2]


def apply_bands(bands, v_grid):
    out = np.empty_like(bands)
    for j in range(0, len(bands) - 1, 2):
        out[j], out[j + 1] = apply_pair(bands[j], bands[j + 1], v_grid)
    if len(bands) % 2:
        out[-1] = apply_single(bands[-1], v_grid)
    return out


def expand(bands):
    return np.concatenate([bands, np.conj(bands[..., 1:])], axis=-1)


def convolve(matrix, bands):
    return (expand(bands) @ matrix.T)[..., :n_half]


def half_inner(a, b):
    return (2 * np.real(np.conj(a) @ b.T)
            - np.outer(a[:, 0].real, b[:, 0].real))


def largest(x):
    return float(np.max(np.abs(x)))


differences = full[:, None, :] - full[None, :, :]
v_matrix = potential_coefficient(differences, WELLS)
v_grid = potential_on_grid(N_GRID, WELLS)

# Random real bands, even and odd counts, against the convolution.
rng = np.random.default_rng(7)
trial = rng.normal(size=(6, n_half)) + 1j * rng.normal(size=(6, n_half))
trial[:, 0] = trial[:, 0].real
trial /= np.linalg.norm(expand(trial), axis=1)[:, None]
exact = convolve(v_matrix, trial)
counts = []
for number in range(1, 7):
    fft_calls = 0
    packed = apply_bands(trial[:number], v_grid)
    counts.append(fft_calls)
    assert largest(packed - exact[:number]) < 1e-13
    assert fft_calls == 2 * ((number + 1) // 2)
first, empty = apply_pair(trial[0], np.zeros(n_half, complex), v_grid)
assert largest(first - exact[0]) < 1e-13 and largest(empty) < 1e-14

# Grid size: unpacking is exact on every grid, the convolution is not.
alias_error, unpack_error = {}, {}
for size in (4 * m, 4 * m + 1, N_GRID):
    v_here = potential_on_grid(size, WELLS)
    packed = apply_bands(trial, v_here)
    separate = np.array([apply_single(c, v_here) for c in trial])
    unpack_error[size] = largest(packed - separate)
    alias_error[size] = largest(packed - exact)
    assert unpack_error[size] < 1e-13
    if size == 4 * m:
        edge = int(np.where((half == (0, m, 0)).all(axis=1))[0][0])
        extra = (potential_coefficient(np.array([0, -2 * m, 0]), WELLS)
                 * np.conj(trial[:, edge]))
        assert largest(extra) > 1e-7
        assert largest(packed[:, edge] - exact[:, edge] - extra) < 1e-13
    else:
        assert alias_error[size] < 1e-13

# An imaginary part W of the potential mixes the two bands.
extra_well = [(1.0, 0.5, (5.0, 1.0, 2.0))]
w_matrix = potential_coefficient(differences, extra_well)
w_grid = potential_on_grid(N_GRID, extra_well)
mixed1, mixed2 = apply_pair(trial[0], trial[1], v_grid + 1j * w_grid)
w_exact = convolve(w_matrix, trial[:2])
assert largest(w_exact) > 1e-4
assert largest(mixed1 - (exact[0] - w_exact[1])) < 1e-13
assert largest(mixed2 - (exact[1] + w_exact[0])) < 1e-13

# A spurious imaginary part of c2(0) leaks into band 1 only.
delta = 0.01
spoiled = trial[1].copy()
spoiled[0] += 1j * delta
leak1, leak2 = apply_pair(trial[0], spoiled, v_grid)
v_half = potential_coefficient(half, WELLS)
assert largest(leak1 - exact[0] + delta * v_half) < 1e-13
assert largest(leak2 - exact[1]) < 1e-13
leak_size = largest(leak1 - exact[0])

# Rounding: a small band packed with a large one loses relative accuracy.
rounding = {}
for scale in (1.0, 1e-5, 1e-10):
    small = apply_pair(trial[0], scale * trial[1], v_grid)[1]
    rounding[scale] = (np.linalg.norm(small / scale - exact[1])
                       / np.linalg.norm(exact[1]))
tiny = 1e-10 * trial[1]
tiny_norm = np.linalg.norm(expand(tiny))
cured = tiny_norm * apply_pair(trial[0], tiny / tiny_norm, v_grid)[1]
cured_error = (np.linalg.norm(cured / 1e-10 - exact[1])
               / np.linalg.norm(exact[1]))
assert rounding[1.0] < 1e-13 and cured_error < 1e-13
assert 1e-9 < rounding[1e-10] < 1e-4
assert 1e4 < rounding[1e-10] / rounding[1e-5] < 1e6

# Real eigenstates from a dense matrix in the cosine and sine basis.
kinetic_full = 0.5 * unit_g**2 * np.sum(full**2, axis=1)
hamiltonian = np.diag(kinetic_full) + v_matrix
real_basis = np.zeros((n_full, n_full), complex)
real_basis[0, 0] = 1
for j in range(1, n_half):
    k = n_half - 1 + j
    real_basis[[j, k], j] = np.array([1, 1]) / np.sqrt(2)
    real_basis[[j, k], k] = np.array([-1j, 1j]) / np.sqrt(2)
real_h = real_basis.conj().T @ hamiltonian @ real_basis
assert largest(real_h.imag) < 1e-12
energies, vectors = np.linalg.eigh(real_h.real)
assert largest(energies - np.linalg.eigvalsh(hamiltonian)) < 1e-11
vectors = vectors[:, :N_BANDS]
peak = np.argmax(abs(vectors), axis=0)
vectors = vectors * np.sign(vectors[peak, np.arange(N_BANDS)])
bands = (real_basis @ vectors)[:n_half].T

fft_calls = 0
v_bands = apply_bands(bands, v_grid)
packed_calls = fft_calls
fft_calls = 0
v_separate = np.array([apply_single(c, v_grid) for c in bands])
separate_calls = fft_calls
assert largest(v_bands - v_separate) < 1e-13
h_bands = kinetic_full[:n_half] * bands + v_bands
residual = largest(h_bands - energies[:N_BANDS, None] * bands)
assert residual < 1e-11

# Half-sphere matrix elements against explicit real-space sums.
points = np.array(list(product(range(N_GRID), repeat=3)))
waves = np.exp(2j * np.pi * (points @ full.T) / N_GRID)
orbitals = waves @ expand(bands).T
assert largest(orbitals.imag) < 1e-11
orbitals = orbitals.real
v_elements = half_inner(bands, v_bands)
v_sums = orbitals.T @ (v_grid.reshape(-1, 1) * orbitals) / N_GRID**3
assert largest(v_elements - v_sums) < 1e-11
assert largest(half_inner(bands, bands) - np.eye(N_BANDS)) < 1e-11

# One reciprocal vector followed through the whole algorithm.
shown = int(np.where((half == (1, 0, 0)).all(axis=1))[0][0])
f_plus, f_minus, p_plus, p_minus = packed_product(bands[0], bands[1], v_grid)
direct = convolve(v_matrix, bands[:2])
assert largest(v_bands[:2] - direct) < 1e-13


def show(label, z, unit):
    print(f"{label}: {z.real:+.6f} {z.imag:+.6f}i {unit}")


print(f"cell side: {SIDE:.1f} bohr; cutoff: {CUTOFF:.1f} hartree")
for j, (depth, width, centre) in enumerate(WELLS, 1):
    print(f"well {j}: depth {depth:.1f} hartree, width {width:.1f} bohr,"
          f" centre {centre} bohr")
print(f"largest sphere index m: {m}; FFT points per axis: {N_GRID}")
print(f"plane waves, full sphere: {n_full}; stored half: {n_half}")
print(f"FFT calls for 1 to 6 bands, packed: {counts}")
print(f"FFT calls for {N_BANDS} bands: packed {packed_calls},"
      f" separate {separate_calls}")
for j in range(N_BANDS):
    print(f"band {j + 1}: energy {energies[j]:+.6f} hartree,"
          f" <V> {v_elements[j, j]:+.6f} hartree")
print(f"largest component of H psi - energy psi: {residual:.1e} hartree")
print("bands 1 and 2 at G index (1,0,0):")
show("c1(G)", bands[0, shown], "(dimensionless)")
show("c2(G)", bands[1, shown], "(dimensionless)")
show("F(G)", f_plus[shown], "(dimensionless)")
show("F(-G)", f_minus[shown], "(dimensionless)")
show("P(G)", p_plus[shown], "hartree")
show("P(-G)", p_minus[shown], "hartree")
show("(V psi1)(G) unpacked", v_bands[0, shown], "hartree")
show("(V psi1)(G) convolution", direct[0, shown], "hartree")
show("(V psi2)(G) unpacked", v_bands[1, shown], "hartree")
show("(V psi2)(G) convolution", direct[1, shown], "hartree")
print("random normalised bands, largest coefficient errors:")
for size in alias_error:
    print(f"N = {size}: packed vs convolution {alias_error[size]:.1e}"
          f" hartree, packed vs separate {unpack_error[size]:.1e} hartree")
print(f"imaginary part put into c2(0): {delta:.2f} (dimensionless)")
print(f"largest resulting error in V psi1: {leak_size:.2e} hartree")
for scale, error in rounding.items():
    print(f"norm ratio {scale:.0e}: relative error of small band {error:.1e}")
print(f"norm ratio 1e-10, rescaled before packing: {cured_error:.1e}")
print("all assertions hold")
```

It prints:

```
cell side: 8.0 bohr; cutoff: 5.0 hartree
well 1: depth 8.0 hartree, width 0.5 bohr, centre (1.0, 2.0, 3.0) bohr
well 2: depth 6.0 hartree, width 0.5 bohr, centre (3.5, 4.0, 4.0) bohr
largest sphere index m: 4; FFT points per axis: 18
plane waves, full sphere: 257; stored half: 129
FFT calls for 1 to 6 bands, packed: [2, 2, 4, 4, 6, 6]
FFT calls for 5 bands: packed 6, separate 10
band 1: energy -1.020483 hartree, <V> -2.261766 hartree
band 2: energy -0.488510 hartree, <V> -1.454317 hartree
band 3: energy +0.054362 hartree, <V> -0.063140 hartree
band 4: energy +0.287597 hartree, <V> -0.037314 hartree
band 5: energy +0.291131 hartree, <V> -0.031834 hartree
largest component of H psi - energy psi: 1.2e-15 hartree
bands 1 and 2 at G index (1,0,0):
c1(G): +0.120138 -0.127981i (dimensionless)
c2(G): -0.206505 -0.065693i (dimensionless)
F(G): +0.185831 -0.334486i (dimensionless)
F(-G): +0.054446 -0.078524i (dimensionless)
P(G): -0.212006 +0.334646i hartree
P(-G): -0.107300 -0.005504i hartree
(V psi1)(G) unpacked: -0.159653 +0.170075i hartree
(V psi1)(G) convolution: -0.159653 +0.170075i hartree
(V psi2)(G) unpacked: +0.164571 +0.052353i hartree
(V psi2)(G) convolution: +0.164571 +0.052353i hartree
random normalised bands, largest coefficient errors:
N = 16: packed vs convolution 3.9e-05 hartree, packed vs separate 1.0e-17 hartree
N = 17: packed vs convolution 1.8e-17 hartree, packed vs separate 1.1e-17 hartree
N = 18: packed vs convolution 2.5e-17 hartree, packed vs separate 1.1e-17 hartree
imaginary part put into c2(0): 0.01 (dimensionless)
largest resulting error in V psi1: 5.38e-04 hartree
norm ratio 1e+00: relative error of small band 8.9e-16
norm ratio 1e-05: relative error of small band 1.8e-11
norm ratio 1e-10: relative error of small band 2.4e-06
norm ratio 1e-10, rescaled before packing: 7.9e-16
all assertions hold
```
